# Linear depth dependence of the lateral variance of implanted ions: a program that tests the result

```python
"""
Result under test: if the lateral variance of implanted ions is linear in depth,
    v(x) = a + b*(x - R),  then  a = <y^2>  and  b = <(x-R) y^2> / sigma^2.
x: final depth, y: lateral displacement (zero mean at each depth), R = <x>,
sigma^2: depth variance, g: depth skewness, h: depth kurtosis (normal law: 3).
c: coefficient of the quadratic part of v orthogonal to the line; c = 0 if linear.
Lengths in nm, energies in eV. Part 1: quadrature of a known joint density.
Part 2: binary-collision Monte Carlo of boron in amorphous silicon.
"""
import numpy as np
from scipy import constants as sc


def moments(x, q, w=None):
    """Depth moments and mixed moments; q is the squared lateral displacement."""
    w = np.ones(len(x)) if w is None else w
    w = w / w.sum()
    R = w @ x
    k = x - R
    s2 = w @ k**2
    g = (w @ k**3) / s2**1.5
    h = (w @ k**4) / s2**2
    return R, s2, g, h, w @ q, w @ (k * q), w @ (k * k * q)


def coefficients(x, q, w=None):
    R, s2, g, h, a, m12, m22 = moments(x, q, w)
    b = m12 / s2
    c = (m22 - a * s2 - b * g * s2**1.5) / (s2**2 * (h - 1 - g * g))
    return a, b, c


# ---------- Part 1: known joint density, moments by two-dimensional quadrature
depth_max = 600.0
node, weight = np.polynomial.legendre.leggauss(60)
xq = 0.5 * depth_max * (node + 1)
fx = weight * (xq / depth_max)**5 * (1 - xq / depth_max)**3
fx /= fx.sum()
yq = np.linspace(-1200, 1200, 601)


def joint(v):
    """Flattened x, y, weights; lateral law is a mixture of two Gaussians."""
    dens = 0
    for factor in (0.5, 1.5):
        var = factor * v[:, None]
        dens = dens + 0.5 * np.exp(-yq**2 / (2 * var)) / np.sqrt(2 * np.pi * var)
    w = fx[:, None] * dens * (yq[1] - yq[0])
    X, Y = np.meshgrid(xq, yq, indexing="ij")
    return X.ravel(), Y.ravel(), w.ravel()


A_in, B_in = 9000.0, -10.0
X, Y, W = joint(A_in + B_in * xq)
R, s2, g, h, a, m12, m22 = moments(X, Y**2, W)
sig = np.sqrt(s2)
aq, bq, cq = coefficients(X, Y**2, W)
assert abs(W.sum() - 1) < 1e-9
assert abs(aq - (A_in + B_in * R)) < 1e-6 * aq
assert abs(bq - B_in) < 1e-6 * abs(B_in)
assert abs(cq) < 1e-7
raw = W @ (X * Y**2)
matrix = np.array([[1, W @ X], [W @ X, W @ X**2]])
surface = np.linalg.solve(matrix, [W @ Y**2, raw])
assert np.allclose(surface, [aq - bq * R, (raw - R * a) / s2], rtol=1e-7)
assert np.allclose(surface, [A_in, B_in], rtol=1e-6)
assert abs(np.linalg.det(matrix) / s2 - 1) < 1e-8
b_wrong = raw / s2
assert abs(b_wrong - B_in) > 1
# admissible slope: the line touches zero at one end of the depth interval
b_low, b_high = -aq / (depth_max - R), aq / R
for slope in (b_low, b_high):
    ends = aq + slope * (np.array([0.0, depth_max]) - R)
    assert abs(ends.min()) < 1e-8 * aq
    assert (aq + 1.01 * slope * (np.array([0.0, depth_max]) - R)).min() < 0
# lateral mean drifting linearly with depth
drift = 0.3
Yd = Y + drift * X
Yd = Yd - W @ Yd
ad, bd, _ = coefficients(X, Yd**2, W)
drift_found = (W @ ((X - R) * Yd)) / s2
assert abs(drift_found - drift) < 1e-8
assert abs(ad - drift_found**2 * s2 - aq) < 1e-6 * aq
assert abs(bd - drift_found**2 * g * sig - bq) < 1e-6 * abs(bq)
# curved lateral variance: formulas must give the weighted least-squares line
C_in = 0.02
v_curved = A_in + B_in * xq + C_in * (xq - 300)**2
Xc, Yc, Wc = joint(v_curved)
ac, bc, cc = coefficients(Xc, Yc**2, Wc)
root_f = np.sqrt(fx)
design = np.stack([root_f, root_f * (xq - R)], axis=1)
fit = np.linalg.lstsq(design, root_f * v_curved, rcond=None)[0]
assert np.allclose(fit, [ac, bc], rtol=1e-6)
v_at_R = A_in + B_in * R + C_in * (R - 300)**2
slope_at_R = B_in + 2 * C_in * (R - 300)
assert abs(ac - v_at_R - C_in * s2) < 1e-6 * ac
assert abs(bc - slope_at_R - C_in * g * sig) < 1e-6 * abs(bc)
assert abs(cc - C_in) < 1e-6

print("QUADRATURE MODEL")
print(f"input: A = {A_in:.1f} nm^2, B = {B_in:.3f} nm, depths 0 to {depth_max:.0f} nm")
print(f"mean range {R:.3f} nm, straggle {sig:.3f} nm, skewness {g:.4f}")
print(f"<y^2> = {a:.3f} nm^2, central mixed moment = {m12:.1f} nm^3")
print(f"recovered a = {aq:.3f} nm^2, b = {bq:.6f} nm")
print(f"recovered surface A = {surface[0]:.3f} nm^2, B = {surface[1]:.6f} nm")
print(f"raw mixed moment {raw:.1f} nm^3; misused as central: b = {b_wrong:.2f} nm")
print(f"admissible slope: {b_low:.3f} to {b_high:.3f} nm")
print(f"drift {drift:.2f}: uncorrected a = {ad:.2f} nm^2, b = {bd:.4f} nm")
print(f"curved case, C = {C_in:.3f}: a = {ac:.2f} nm^2, b = {bc:.4f} nm, c = {cc:.6f}")
print(f"curved case: slope of v at mean range = {slope_at_R:.4f} nm")

# ---------- Part 2: boron in amorphous silicon
Z1, Z2, M1, M2 = 5, 14, 11.009, 28.086
density = 2.33                       # g/cm^3
energy0, cutoff = 80e3, 30.0         # eV
ions = 10000
atom_density = density * sc.N_A / M2 * 1e-21       # 1/nm^3
bohr = sc.physical_constants["Bohr radius"][0] * 1e9
e2 = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9       # eV nm
screen = 0.8854 * bohr / (Z1**0.23 + Z2**0.23)
eps_per_eV = M2 / (M1 + M2) * screen / (Z1 * Z2 * e2)
transfer = 4 * M1 * M2 / (M1 + M2)**2
ratio = M1 / M2
u_eV = sc.physical_constants[
    "atomic mass constant energy equivalent in MeV"][0] * 1e6
speed_factor = np.sqrt(2 / (M1 * u_eV)) / sc.alpha   # v/v_Bohr = factor*sqrt(E)
stop_LS = (8 * np.pi * e2 * bohr * Z1**(7 / 6) * Z2
           / (Z1**(2 / 3) + Z2**(2 / 3))**1.5)
k_el = atom_density * stop_LS * speed_factor         # dE/dx = k_el*sqrt(E)


def zbl(r):
    return (0.18175 * np.exp(-3.19980 * r) + 0.50986 * np.exp(-0.94229 * r)
            + 0.28022 * np.exp(-0.40290 * r) + 0.02817 * np.exp(-0.20162 * r))


def sin2_half(eps, B, phi=zbl, n=40):
    """sin^2(theta/2), centre of mass; eps, B: reduced energy, impact parameter."""
    eps, B = np.broadcast_arrays(np.asarray(eps, float), np.asarray(B, float))
    lo = B.copy()
    hi = 0.5 / eps + np.sqrt(0.25 / eps**2 + B**2)
    for _ in range(70):
        mid = 0.5 * (lo + hi)
        inside = 1 - phi(mid) / (mid * eps) - (B / mid)**2 < 0
        lo = np.where(inside, mid, lo)
        hi = np.where(inside, hi, mid)
    r0 = hi
    u = np.cos((np.arange(n) + 0.5) * np.pi / (2 * n))
    r = r0[..., None] / u
    rad = 1 - phi(r) / (r * eps[..., None]) - (B[..., None] / r)**2
    integral = np.pi / (2 * n) * np.sqrt((1 - u**2) / rad).sum(axis=-1)
    return np.sin(0.5 * (np.pi - 2 * B / r0 * integral))**2


# scattering integral against the Coulomb law
Bt = np.array([0.2, 0.5, 1.0, 2.0])
coulomb = sin2_half(1.0, Bt, phi=lambda r: np.ones_like(r), n=400)
assert np.allclose(coulomb, 1 / (1 + 4 * Bt**2), rtol=1e-4)
# nuclear stopping against the universal fit (itself good to some per cent)
fine = np.linspace(np.log(1e-4), np.log(30), 1500)
stop_dev = 0.0
for e in (0.1, 1.0, 5.0):
    integrand = sin2_half(e, np.exp(fine)) * 2 * np.exp(2 * fine)
    own = e * integrand.sum() * (fine[1] - fine[0])
    fitted = np.log(1 + 1.1383 * e) / (
        2 * (e + 0.01321 * e**0.21226 + 0.19593 * e**0.5))
    stop_dev = max(stop_dev, abs(own / fitted - 1))
assert stop_dev < 0.06

flight = atom_density**(-1 / 3)
B_top = 1 / np.sqrt(np.pi * atom_density * flight) / screen
le = np.linspace(np.log(1e-3), np.log(12), 80)
lb = np.linspace(np.log(1e-3), np.log(B_top), 200)
table = np.log(sin2_half(np.exp(le)[:, None], np.exp(lb)[None, :])).ravel()
d_le, d_lb, nb = le[1] - le[0], lb[1] - lb[0], len(lb)


def lookup(log_eps, log_B):
    fe = np.clip((log_eps - le[0]) / d_le, 0, len(le) - 1.001)
    fb = np.clip((log_B - lb[0]) / d_lb, 0, nb - 1.001)
    i, j = fe.astype(int), fb.astype(int)
    fe, fb, p = fe - i, fb - j, i * nb + j
    low = table[p] * (1 - fb) + table[p + 1] * fb
    high = table[p + nb] * (1 - fb) + table[p + nb + 1] * fb
    return np.minimum(np.exp(low * (1 - fe) + high * fe), 1.0)


rng = np.random.default_rng(5)
te = rng.uniform(le[0], le[-1], 1000)
tb = rng.uniform(lb[0], lb[-1], 1000)
table_error = np.max(np.abs(
    lookup(te, tb) / sin2_half(np.exp(te), np.exp(tb), n=80) - 1))
assert table_error < 0.02


def implant(L, seed):
    """Final positions of retained ions, in random order; L: free path."""
    r = np.random.default_rng(seed)
    log_B_max = np.log(1 / np.sqrt(np.pi * atom_density * L) / screen)
    pos = np.zeros((3, ions))
    d = np.zeros((3, ions))
    d[0], d[1] = 1.0, 1e-4           # tiny tilt keeps the azimuth defined
    E = np.full(ions, energy0)
    stopped = []
    while E.size:
        d /= np.sqrt((d * d).sum(axis=0))
        pos += L * d
        E = np.maximum(np.sqrt(E) - 0.5 * k_el * L, 1.0)**2
        log_B = log_B_max + 0.5 * np.log(1 - r.random(E.size))
        s = lookup(np.log(E * eps_per_eV), log_B)
        norm = np.sqrt(1 + ratio**2 + 2 * ratio * (1 - 2 * s))
        cos_l = (ratio + 1 - 2 * s) / norm
        sin_l = 2 * np.sqrt(s * (1 - s)) / norm
        E = E * (1 - transfer * s)
        az = 2 * np.pi * r.random(E.size)
        ca, sa = sin_l * np.cos(az), sin_l * np.sin(az)
        t = np.maximum(np.hypot(d[1], d[2]), 1e-9)
        d = np.stack([d[0] * cos_l + t * ca,
                      d[1] * cos_l - (d[0] * d[1] * ca + d[2] * sa) / t,
                      d[2] * cos_l - (d[0] * d[2] * ca - d[1] * sa) / t])
        keep = (E > cutoff) & (pos[0] > 0)
        if not keep.all():
            stopped.append(pos[:, ~keep])
            pos, d, E = pos[:, keep], d[:, keep], E[keep]
    final = np.concatenate(stopped, axis=1)
    final = final[:, final[0] > 0]
    return final[:, r.permutation(final.shape[1])]


x, y, z = implant(flight, 11)
q = 0.5 * (y**2 + z**2)              # both lateral directions are equivalent
R, s2, g, h, a, m12, m22 = moments(x, q)
sig = np.sqrt(s2)
a, b, c = coefficients(x, q)
blocks = np.array([coefficients(x[i::20], q[i::20]) for i in range(20)])
se_a, se_b, se_c = blocks.std(axis=0, ddof=1) / np.sqrt(20)
# zero lateral mean at each depth: no correlation beyond sampling noise
for lateral in (y, z):
    product = (x - R) * lateral
    assert abs(product.mean()) < 5 * product.std() / np.sqrt(len(x))
# slope from directly measured variances in depth bins
order = np.array_split(np.argsort(x), 40)
bin_slope = np.polyfit([x[i].mean() for i in order],
                       [q[i].mean() for i in order], 1)[0]
assert abs(bin_slope - b) < 3 * se_b
line = a + b * (x - R)

x2, y2, z2 = implant(2 * flight, 12)
q2 = 0.5 * (y2**2 + z2**2)
R2, s22 = moments(x2, q2)[:2]
a2, b2, c2 = coefficients(x2, q2)
assert abs(R2 / R - 1) < 0.05 and abs(a2 / a - 1) < 0.10
assert abs(b2 * np.sqrt(s22) / a2 - b * sig / a) < 0.10

print("BORON IN AMORPHOUS SILICON")
print(f"energy {energy0/1e3:.0f} keV, ions {ions}, retained {len(x)/ions:.4f}")
print(f"atom density {atom_density:.2f} nm^-3, free path {flight:.4f} nm")
print(f"nuclear stopping vs universal fit, largest deviation {100*stop_dev:.2f} %")
print(f"collision table, largest interpolation error {100*table_error:.2f} %")
print(f"mean range {R:.1f} nm, straggle {sig:.2f} nm")
print(f"depth skewness {g:.3f}, kurtosis {h:.3f}")
print(f"central mixed moment <(x-R)y^2> = {m12:.0f} nm^3")
print(f"a = {a:.0f} +- {se_a:.0f} nm^2, lateral straggle {np.sqrt(a):.2f} nm")
print(f"b = {b:.2f} +- {se_b:.2f} nm; slope from depth bins {bin_slope:.2f} nm")
print(f"surface form: A = {a-b*R:.0f} nm^2, B = {b:.2f} nm")
print(f"line reaches zero at depth {R-a/b:.1f} nm")
print(f"deepest ion {x.max():.1f} nm; ions where line < 0: {100*np.mean(line<0):.3f} %")
for label, shift in (("R - straggle", -1), ("R", 0), ("R + straggle", 1)):
    near = np.abs(x - R - shift * sig) < 0.25 * sig
    print(f"lateral straggle at {label}: line {np.sqrt(a+b*shift*sig):.2f} nm, "
          f"direct {np.sqrt(q[near].mean()):.2f} nm")
print(f"free path doubled: range {R2-R:+.2f} nm, straggle {np.sqrt(s22)-sig:+.2f} nm")
print(f"free path doubled: a {a2-a:+.0f} nm^2, b {b2-b:+.2f} nm, c {c2-c:+.3f}")

# ---------- effects outside the linear model, for the same ions
print("NEGLECTED EFFECTS")
rms_line = abs(b) * sig / a
rms_curve = abs(c) * s2 * np.sqrt(h - 1 - g * g) / a
print(f"curvature c = {c:.3f} +- {se_c:.3f}")
print(f"rms share of a: linear part {100*rms_line:.1f} %, curved {100*rms_curve:.1f} %")
tilt = np.radians(7.0)
xs = np.concatenate([x, x, x, x])
ys = np.concatenate([y, -y, z, -z])
xt = xs * np.cos(tilt) - ys * np.sin(tilt)
yt = xs * np.sin(tilt) + ys * np.cos(tilt)
at, bt, _ = coefficients(xt, (yt - yt.mean())**2)
print(f"tilt {np.degrees(tilt):.0f} deg, drift ignored: a = {at:.0f} nm^2, b = {bt:.2f} nm")
diffusivity, seconds = 1.5e-14, 10.0   # cm^2/s (rough, near 1000 C), s
added = 2 * diffusivity * seconds * 1e14
step = np.sqrt(added)
an, bn, _ = coefficients(np.concatenate([x + step, x - step]),
                         np.concatenate([q, q]) + added)
assert abs(bn / (b * s2 / (s2 + added)) - 1) < 1e-8
print(f"anneal: D = {diffusivity:.1e} cm^2/s, {seconds:.0f} s, 2Dt = {added:.1f} nm^2")
print(f"after anneal: a = {an:.0f} nm^2, b = {bn:.2f} nm")
part, tail = 0.05, 60.0                # assumed channelled fraction, extra depth
ln, lw = np.polynomial.laguerre.laggauss(2)
xc = np.concatenate([x] + [x + tail * t for t in ln])
wc = np.concatenate([np.full(len(x), p) for p in (1 - part, *(part * lw))])
ach, bch, _ = coefficients(xc, np.concatenate([q, q, q]), wc)
var_tail = 2 * part * tail**2 - (part * tail)**2
assert abs(bch / (b * s2 / (s2 + var_tail)) - 1) < 1e-8
print(f"channelled tail: {100*part:.0f} % of ions, mean extra depth {tail:.0f} nm")
print(f"with tail: a = {ach:.0f} nm^2, b = {bch:.2f} nm")
print("PASS")
```

Running it gives:

```
QUADRATURE MODEL
input: A = 9000.0 nm^2, B = -10.000 nm, depths 0 to 600 nm
mean range 360.000 nm, straggle 88.626 nm, skewness -0.2257
<y^2> = 5400.000 nm^2, central mixed moment = -78545.5 nm^3
recovered a = 5400.000 nm^2, b = -10.000000 nm
recovered surface A = 9000.000 nm^2, B = -10.000000 nm
raw mixed moment 1865454.5 nm^3; misused as central: b = 237.50 nm
admissible slope: -22.500 to 15.000 nm
drift 0.30: uncorrected a = 6106.91 nm^2, b = -11.8000 nm
curved case, C = 0.020: a = 5629.09 nm^2, b = -8.0000 nm, c = 0.020000
curved case: slope of v at mean range = -7.6000 nm
BORON IN AMORPHOUS SILICON
energy 80 keV, ions 10000, retained 0.9950
atom density 49.96 nm^-3, free path 0.2715 nm
nuclear stopping vs universal fit, largest deviation 2.31 %
collision table, largest interpolation error 0.25 %
mean range 335.5 nm, straggle 94.75 nm
depth skewness -0.636, kurtosis 3.211
central mixed moment <(x-R)y^2> = -335485 nm^3
a = 12977 +- 137 nm^2, lateral straggle 113.92 nm
b = -37.37 +- 1.38 nm; slope from depth bins -37.55 nm
surface form: A = 25514 nm^2, B = -37.37 nm
line reaches zero at depth 682.7 nm
deepest ion 570.2 nm; ions where line < 0: 0.000 %
lateral straggle at R - straggle: line 128.52 nm, direct 130.36 nm
lateral straggle at R: line 113.92 nm, direct 117.12 nm
lateral straggle at R + straggle: line 97.14 nm, direct 93.21 nm
free path doubled: range -1.55 nm, straggle +1.34 nm
free path doubled: a +182 nm^2, b +0.47 nm, c -0.014
NEGLECTED EFFECTS
curvature c = -0.087 +- 0.008
rms share of a: linear part 27.3 %, curved 8.1 %
tilt 7 deg, drift ignored: a = 12918 nm^2, b = -36.09 nm
anneal: D = 1.5e-14 cm^2/s, 10 s, 2Dt = 30.0 nm^2
after anneal: a = 13007 nm^2, b = -37.24 nm
channelled tail: 5 % of ions, mean extra depth 60 nm
with tail: a = 12977 nm^2, b = -35.96 nm
PASS
```
